# Capture of diffusing protons by a fixed negative Coulomb trap: a program that tests the result

```python
# Result under test: a diffusing proton absorbed at distance R from a fixed
# charge -e has capture coefficient k = 4 pi D R_eff, with
#     R_eff = rc / (1 - exp(-rc/R)),   rc = e^2 / (4 pi eps0 eps kT).
# D: diffusivity, rc: Onsager radius, R: bare capture radius,
# u = U/kT: reduced potential, c: proton concentration, c_far: its far value.
# Lengths are in nm unless a name says otherwise; tests use R = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import expit


def coulomb_radius(rc, R):
    return rc / (1 - np.exp(-rc / R))


def reactive_radius(rc, R, speed_over_D):
    x = rc / R
    return 1 / ((1 - np.exp(-x)) / rc + np.exp(-x) / (speed_over_D * R**2))


def profile(r, rc, R):
    return (1 - np.exp(rc / r - rc / R)) / (1 - np.exp(-rc / R))


def screened_radius(rc, R, debye):
    # inverse of the integral of exp(u)/r^2, with y = 1/r
    def integrand(y):
        return np.exp(-rc * y * np.exp(-1 / (y * debye)))
    split = min(10 / debye, 0.5 / R)
    total = quad(integrand, 0, split, epsabs=1e-13, limit=200)[0]
    total += quad(integrand, split, 1 / R, epsabs=1e-13, limit=200)[0]
    return 1 / total


def integrate_steady(rc, R, debye=np.inf, speed_over_D=None):
    # second-order steady drift-diffusion equation, integrated outward
    def slope_u(r):
        return rc * np.exp(-r / debye) * (1 / r**2 + 1 / (debye * r))

    def rhs(r, state):
        c, dc = state
        laplacian_u = -rc * np.exp(-r / debye) / (r * debye**2)
        return [dc, -(2 / r + slope_u(r)) * dc - laplacian_u * c]

    if speed_over_D is None:
        start = [0.0, 1.0]
    else:
        start = [1.0, speed_over_D - slope_u(R)]
    end = 1e6 * R
    sol = solve_ivp(rhs, (R, end), start, method="DOP853",
                    t_eval=[2 * R, end], rtol=1e-9, atol=1e-12)
    assert sol.success
    c_far = sol.y[0, -1]
    flux = R**2 * (start[1] + slope_u(R) * start[0])
    return flux / c_far, sol.y[0, 0] / c_far


# Steady equation against the closed forms (negative rc means repulsion).
# The finite outer radius leaves relative errors of order 1e-5.
for rc_test in (0.01, 0.5, 5.0, 12.0, -2.0):
    radius, c_at_2R = integrate_steady(rc_test, 1.0)
    assert abs(radius / coulomb_radius(rc_test, 1.0) - 1) < 1e-4
    assert abs(c_at_2R - profile(2.0, rc_test, 1.0)) < 1e-4
radius, _ = integrate_steady(2.0, 1.0, speed_over_D=0.7)
assert abs(radius / reactive_radius(2.0, 1.0, 0.7) - 1) < 1e-4
radius, _ = integrate_steady(6.0, 1.0, debye=20.0)
assert abs(radius / screened_radius(6.0, 1.0, 20.0) - 1) < 1e-4
assert abs(coulomb_radius(0.01, 1.0) - (1 + 0.005)) < 1e-4


def relaxed_radius(rc, end_time):
    # time-dependent finite volumes, D = R = 1, uniform start, c = 1 far away
    r = np.exp(np.linspace(0, np.log(2000.0), 700))
    face = np.sqrt(r[:-1] * r[1:])
    g = face**2 / np.diff(r)
    volume = np.diff(face**3) / 3
    upper = g[1:] + rc / 2
    lower = g[:-1] - rc / 2
    centre = -(g[1:] + g[:-1])
    c = np.ones(len(r) - 2)
    time, dt = 0.0, 1e-3
    while time < end_time:
        bands = np.zeros((3, len(c)))
        bands[0, 1:] = -upper[:-1]
        bands[1] = volume / dt - centre
        bands[2, :-1] = -lower[1:]
        source = volume / dt * c
        source[-1] += upper[-1]
        c = solve_banded((1, 1), bands, source)
        time += dt
        dt *= 1.05
    return (g[0] + rc / 2) * c[0]


target = coulomb_radius(2.0, 1.0)
early_error = abs(relaxed_radius(2.0, 1.0) / target - 1)
late_error = abs(relaxed_radius(2.0, 1e4) / target - 1)
assert late_error < 0.005 and late_error < early_error / 10


def lattice_radius(rc, outer=30):
    # Hopping on a cubic lattice of unit jump length; one octant by symmetry.
    # Rates obey detailed balance; c = 1 is imposed at and beyond 'outer'.
    n = outer + 2
    x = np.indices((n, n, n))
    r = np.sqrt((x**2).sum(axis=0)).astype(float)
    trap = (r**2 < 2.5).ravel()
    outside = (r >= outer).ravel()
    r_safe = np.maximum(r, 0.5)   # origin only has neighbours inside the trap
    ids = np.arange(n**3).reshape(n, n, n)
    rows, cols, values = [], [], []
    for axis in range(3):
        first = [slice(None)] * 3
        second = [slice(None)] * 3
        first[axis], second[axis] = slice(0, -1), slice(1, None)
        first, second = tuple(first), tuple(second)
        copies = 2.0 * np.ones(ids[first].shape)
        for other in range(3):
            if other != axis:
                copies *= np.where(x[other][first] > 0, 2.0, 1.0)
        bond = copies * np.exp(rc / 2 * (1 / r_safe[first]
                                         + 1 / r_safe[second]))
        i, j = ids[first].ravel(), ids[second].ravel()
        rows += [i, j]
        cols += [j, i]
        values += [bond.ravel(), bond.ravel()]
    links = coo_matrix((np.concatenate(values),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(n**3, n**3)).tocsr()
    free = ~(trap | outside)
    total = np.asarray(links.sum(axis=1)).ravel()
    phi = np.zeros(n**3)          # phi = c exp(u)
    phi[outside] = np.exp(-rc / r.ravel()[outside])
    matrix = diags(total[free]) - links[free][:, free]
    phi[free] = spsolve(matrix.tocsc(), links[free] @ phi,
                        permc_spec="MMD_AT_PLUS_A")
    return (links[trap] @ phi).sum() / (4 * np.pi)


# Worked example: rough values for H+ captured by B- in p-type silicon.
T = 373.0
eps_si, eps_oxide = 11.7, 3.9
R = 0.3
N_cm3 = 1e15
D0_cm2s, barrier_eV = 1e-2, 0.5
jump = 0.19
release_attempt, release_eV = 1e14, 1.3
kT = const.k * T
kT_eV = kT / const.e


def onsager_nm(eps):
    return const.e**2 / (4 * np.pi * const.epsilon_0 * eps * kT) * 1e9


def debye_nm(density_cm3):
    return np.sqrt(eps_si * const.epsilon_0 * kT
                   / (const.e**2 * density_cm3 * 1e6)) * 1e9


rc = onsager_nm(eps_si)
R_eff = coulomb_radius(rc, R)
D = D0_cm2s * np.exp(-barrier_eV / kT_eV)
k_capture = 4 * np.pi * D * R_eff * 1e-7
k_bare = 4 * np.pi * D * R * 1e-7
capture_time = 1 / (k_capture * N_cm3)
release_rate = release_attempt * np.exp(-release_eV / kT_eV)
example_radius, _ = integrate_steady(rc, R)
assert abs(example_radius / R_eff - 1) < 1e-4

hop_ratio = lattice_radius(rc / jump) * jump / R_eff
assert abs(hop_ratio - 1) < 0.03   # finite jump length and jagged boundary

print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT_eV:.5f} eV")
print(f"relative permittivity of Si (rough): {eps_si}")
print(f"bare capture radius R (rough): {R} nm")
print(f"boron density: {N_cm3:.1e} cm^-3")
print(f"D prefactor (rough): {D0_cm2s} cm2/s")
print(f"D activation energy (rough): {barrier_eV} eV")
print(f"D: {D:.3e} cm2/s")
print(f"Onsager radius rc: {rc:.3f} nm")
print(f"rc/R: {rc / R:.2f}")
print(f"exp(-rc/R): {np.exp(-rc / R):.2e}")
print(f"R_eff: {R_eff:.3f} nm")
print(f"enhancement R_eff/R: {R_eff / R:.2f}")
print(f"k without attraction: {k_bare:.3e} cm3/s")
print(f"k with attraction: {k_capture:.3e} cm3/s")
print(f"capture time without attraction: {1 / (k_bare * N_cm3):.3f} s")
print(f"capture time with attraction: {capture_time:.3f} s")
for trial in (0.6, 1.0, 3.0, 10.0, 30.0):
    print(f"R = {trial} nm: R_eff = {coulomb_radius(rc, trial):.3f} nm")
for distance in (0.35, 0.6, 1.0):
    print(f"c/c_far at r = {distance} nm: {profile(distance, rc, R):.5f}")

print("-- neglected effects --")
for density in (1e15, 1e16, 1e17):
    length = debye_nm(density)
    screened = screened_radius(rc, R, length)
    print(f"holes {density:.0e} cm^-3: Debye length {length:.1f} nm, "
          f"R_eff {screened:.3f} nm ({100 * (screened / R_eff - 1):.1f} %)")
sink_length = np.sqrt(D * capture_time) * 1e7
print(f"diffusion length before capture: {sink_length:.1f} nm")
print(f"trap competition, R_eff/that length: {R_eff / sink_length:.4f}")
print(f"settling time R_eff^2/D: {(R_eff * 1e-7)**2 / D:.2e} s")
print(f"jump length (rough): {jump} nm")
print(f"hopping-lattice R_eff / formula: {hop_ratio:.4f}")
reactive = reactive_radius(rc, R, 1 / jump)
print(f"finite reaction speed D/jump: R_eff change "
      f"{100 * (reactive / R_eff - 1):.1e} %")
print(f"release attempt rate (rough): {release_attempt:.0e} 1/s")
print(f"release energy (rough): {release_eV} eV")
print(f"release time of the pair: {1 / release_rate:.2e} s")
print(f"release rate x capture time: {release_rate * capture_time:.1e}")
eps_slope = 1e-4
print(f"permittivity drift from 300 K at a rough {eps_slope:.0e} per K: "
      f"{100 * eps_slope * (T - 300):.2f} %")
field_scale = kT_eV / (rc * 1e-7) / 1e6
bending = 1.0
peak_field = np.sqrt(2 * const.e * N_cm3 * 1e6 * bending
                     / (eps_si * const.epsilon_0)) / 1e8
print(f"field scale kT/(e rc) in Si: {field_scale:.4f} MV/cm")
print(f"depletion peak field at {bending:.0f} V: {peak_field:.4f} MV/cm")
print(f"ratio of these fields: {peak_field / field_scale:.3f}")
rc_oxide = onsager_nm(eps_oxide)
print(f"SiO2 (permittivity {eps_oxide}): rc = {rc_oxide:.2f} nm")
print(f"field scale kT/(e rc) in SiO2: "
      f"{kT_eV / (rc_oxide * 1e-7) / 1e6:.4f} MV/cm")


# Isotopes: classical hopping and a parabolic-barrier tunnelling estimate.
def tunnel_factor(x):
    return (x / 2) / np.sin(x / 2)


mass_factor = np.sqrt(const.m_p / const.physical_constants["deuteron mass"][0])
quantum_eV = 0.1
x_H = quantum_eV / kT_eV
x_D = x_H * mass_factor
for x in (x_H, x_D):
    # Boltzmann average of the transmission, energy t in kT from barrier top
    average = quad(lambda t: np.exp(-t) * expit(2 * np.pi * t / x),
                   -60, 60, points=[0], limit=300)[0]
    assert abs(average / tunnel_factor(x) - 1) < 1e-6
ratio_tunnel = tunnel_factor(x_H) / tunnel_factor(x_D) / mass_factor
print(f"k(H)/k(D), classical hopping: {1 / mass_factor:.3f}")
print(f"barrier quantum for H (rough): {quantum_eV} eV")
print(f"tunnelling factor, H: {tunnel_factor(x_H):.3f}")
print(f"tunnelling factor, D: {tunnel_factor(x_D):.3f}")
print(f"k(H)/k(D) with tunnelling: {ratio_tunnel:.3f}")
print("all tests passed")
```

Output:

```
temperature: 373 K
thermal energy kT: 0.03214 eV
relative permittivity of Si (rough): 11.7
bare capture radius R (rough): 0.3 nm
boron density: 1.0e+15 cm^-3
D prefactor (rough): 0.01 cm2/s
D activation energy (rough): 0.5 eV
D: 1.755e-09 cm2/s
Onsager radius rc: 3.829 nm
rc/R: 12.76
exp(-rc/R): 2.86e-06
R_eff: 3.829 nm
enhancement R_eff/R: 12.76
k without attraction: 6.616e-16 cm3/s
k with attraction: 8.444e-15 cm3/s
capture time without attraction: 1.511 s
capture time with attraction: 0.118 s
R = 0.6 nm: R_eff = 3.835 nm
R = 1.0 nm: R_eff = 3.914 nm
R = 3.0 nm: R_eff = 5.311 nm
R = 10.0 nm: R_eff = 12.036 nm
R = 30.0 nm: R_eff = 31.955 nm
c/c_far at r = 0.35 nm: 0.83852
c/c_far at r = 0.6 nm: 0.99831
c/c_far at r = 1.0 nm: 0.99987
-- neglected effects --
holes 1e+15 cm^-3: Debye length 144.2 nm, R_eff 3.734 nm (-2.5 %)
holes 1e+16 cm^-3: Debye length 45.6 nm, R_eff 3.557 nm (-7.1 %)
holes 1e+17 cm^-3: Debye length 14.4 nm, R_eff 3.139 nm (-18.0 %)
diffusion length before capture: 144.2 nm
trap competition, R_eff/that length: 0.0266
settling time R_eff^2/D: 8.35e-05 s
jump length (rough): 0.19 nm
hopping-lattice R_eff / formula: 1.0028
finite reaction speed D/jump: R_eff change -2.3e-03 %
release attempt rate (rough): 1e+14 1/s
release energy (rough): 1.3 eV
release time of the pair: 3.67e+03 s
release rate x capture time: 3.2e-05
permittivity drift from 300 K at a rough 1e-04 per K: 0.73 %
field scale kT/(e rc) in Si: 0.0839 MV/cm
depletion peak field at 1 V: 0.0176 MV/cm
ratio of these fields: 0.210
SiO2 (permittivity 3.9): rc = 11.49 nm
field scale kT/(e rc) in SiO2: 0.0280 MV/cm
k(H)/k(D), classical hopping: 1.414
barrier quantum for H (rough): 0.1 eV
tunnelling factor, H: 1.556
tunnelling factor, D: 1.234
k(H)/k(D) with tunnelling: 1.782
all tests passed
```
